# Choosing the Screening Length for Impurity-Limited Mobility in Degenerate Semiconductors

## What goes wrong with a first-order choice

A program that computes the mobility of a heavily doped semiconductor needs a screening length for the dopant ions. One choice is the Thomas–Fermi length combined with the Born approximation. Both steps are of first order in the ion's potential, and neither warns when first order is not enough.

Take singly charged donors in GaAs at an active density of \(2\times10^{18}\ \mathrm{cm^{-3}}\). With the Thomas–Fermi length, the electrons gathered around a donor of charge one number 1.033. The screened ion is not neutral, so the potential contradicts its own purpose. The Born mobility is 4437 cm²/Vs, whereas scattering phases with a corrected length give 3917 cm²/Vs. The Born result is also the same for donors and acceptors, although the two scatter differently.

The remedy has two parts: compute the scattering from partial waves, and adjust the screening length until the phases account for one electron. The first makes most of the difference, as the numbers below show.

## The model behind the setting

The electrons occupy one isotropic parabolic band of mass \(m\), with two spin states, in a medium of permittivity \(\varepsilon\). The temperature is zero until stated otherwise, so all states up to \(k_F=(3\pi^2n)^{1/3}\) are filled. The ions, of density \(N\), scatter independently. An ion of charge \(Z=\pm1\) gives an electron the potential energy

\[
V(r)=-\frac{Ze^2}{4\pi\varepsilon r}e^{-r/\lambda}.
\]

Write the wave function as \(u(r)/r\) times a spherical harmonic and multiply the Schrödinger equation by \(-2m/\hbar^2\). With the effective Bohr radius \(a=4\pi\varepsilon\hbar^2/(me^2)\),

\[
u''+\Big[k^2-\frac{l(l+1)}{r^2}-U\Big]u=0,\qquad
U=\frac{2mV}{\hbar^2}=-\frac{2Z}{ar}e^{-r/\lambda}.
\]

Far from the ion \(u\propto\sin(kr-l\pi/2+\delta_l)\), which defines the phase shift. Attraction pulls the wave inward and makes \(\delta_l\) positive.

## Phases without an ambiguity of π

Matching at large \(r\) gives \(\tan\delta_l\), hence \(\delta_l\) only up to multiples of \(\pi\). The cross-section does not notice, but a sum of phases does. An equation for the phase itself removes the ambiguity.

Let \(\hat\jmath=kr\,j_l(kr)\) and \(\hat n=kr\,y_l(kr)\) be the free solutions. They tend to \(\sin(kr-l\pi/2)\) and \(-\cos(kr-l\pi/2)\), so \(\hat\jmath\hat n'-\hat\jmath'\hat n=k\), with primes for \(d/dr\). Write \(u=c\,\hat\jmath-s\,\hat n\) with \(c=A\cos\delta\), \(s=A\sin\delta\), all depending on \(r\). Two functions replace one, so a condition may be imposed: \(c'\hat\jmath-s'\hat n=0\). Then \(u'=c\hat\jmath'-s\hat n'\), and the radial equation leaves

\[
c'\hat\jmath'-s'\hat n'=Uu.
\]

Multiply this by \(\hat\jmath\) and subtract \(\hat\jmath'\) times the condition; then repeat with \(\hat n\) and \(\hat n'\). The Wronskian gives

\[
s'=-\frac{Uu\hat\jmath}{k},\qquad c'=-\frac{Uu\hat n}{k}.
\]

Since \(\tan\delta=s/c\), the derivative is \(\delta'=(cs'-sc')/A^2=-Uu(c\hat\jmath-s\hat n)/(kA^2)\), or

\[
\frac{d\delta_l}{d\ln r}=\frac{2Z}{ka}\,e^{-r/\lambda}
\left(\cos\delta_l\,\hat\jmath-\sin\delta_l\,\hat n\right)^2 .
\]

Integration starts from \(\delta_l=0\) at the ion and ends where the potential has died out. No multiple of \(\pi\) is left to choose. In the example below, the phases for \(l=0\) to 5 were tested against direct integration of the radial equation and agreed within \(2\times10^{-5}\) rad.

## The Friedel rule

Enclose the ion in a large sphere of radius \(R\) on which \(u=0\). Without and with the ion, the allowed wave numbers satisfy

\[
kR-\frac{l\pi}{2}=\nu\pi,\qquad kR-\frac{l\pi}{2}+\delta_l(k)=\nu\pi .
\]

At fixed \(k_F\), the ion raises the smooth count of states in the channel by \(\delta_l(k_F)/\pi\). The integer \(\nu\) counts the nodes of \(u\), and the phase built up from the origin keeps track of the same nodes. A bound state therefore enters the count without a separate term.

Each \(l\) has \(2l+1\) orientations and two spins. Far away the medium must be neutral, so the added electrons must cancel the ion:

\[
\frac{2}{\pi}\sum_l(2l+1)\,\delta_l(k_F)=Z .
\]

The count was tested by finding the levels in a sphere of radius 60, in units of \(1/k_F\), with \(a=4\). For \(\lambda=1.8\) no state was bound; for \(\lambda=6\) one was. With occupations smeared over 0.08 of the Fermi energy, the added number of states for \(l=0,1,2\) agreed with the equally smeared \(\delta_l/\pi\) within 0.003 in both cases.

The rule fixes one number. It does not make the Yukawa shape self-consistent: the true screening charge has another radial form, including oscillations that this potential lacks.

## Why the root search is safe

Compare unit-amplitude solutions \(u_1,u_2\) for two screening lengths at the same \(k\). Multiplying each radial equation by the other solution and subtracting gives

\[
(u_1u_2'-u_2u_1')'=(U_2-U_1)u_1u_2 .
\]

The bracket on the left vanishes at the origin and tends to \(-k\sin(\delta_2-\delta_1)\) far away. For two neighbouring lengths,

\[
\frac{d\delta_l}{d\lambda}=-\frac1k\int_0^\infty\frac{\partial U}{\partial\lambda}u^2dr
=\frac{2Z}{ka\lambda^2}\int_0^\infty e^{-r/\lambda}u^2dr .
\]

For a donor every phase grows with \(\lambda\). The sum starts from zero at \(\lambda=0\). It has no upper limit: for \(1/k\ll r\ll\lambda\) the squared bracket in the phase equation averages to one half, so \(\delta_0\) grows as \(\ln\lambda/(ka)\). There is one root, and any bracket with a sum below one at one end and above one at the other contains it.

At the root all phases are positive and \(\sum(2l+1)\delta_l=\pi/2\). Each phase is thus below \(\pi/2\). A trial value elsewhere in the bracket carries no such guarantee, which is why the search should use the phase equation and not an arctangent.

## What the Thomas–Fermi setting means

For weak scattering, put \(\delta_l=0\) on the right of the phase equation:

\[
\delta_l^{(1)}=\frac{2Z}{ka}\int_0^\infty e^{-r/\lambda}\,k^2r\,j_l^2(kr)\,dr .
\]

The identity \(\sum(2l+1)j_l^2=1\) performs the sum at once:

\[
\sum_l(2l+1)\delta_l^{(1)}=\frac{2Zk}{a}\int_0^\infty re^{-r/\lambda}dr=\frac{2Zk\lambda^2}{a}.
\]

In the Friedel rule \(Z\) cancels, and

\[
\lambda_{TF}^2=\frac{\pi a}{4k_F}.
\]

This is the Thomas–Fermi length. Its usual definition is \(\lambda^{-2}=(e^2/\varepsilon)\,dn/dE_F\). With \(n=k_F^3/3\pi^2\) and \(dE_F/dk_F=\hbar^2k_F/m\), one has \(dn/dE_F=mk_F/(\pi^2\hbar^2)\), and since \(e^2m/(\varepsilon\hbar^2)=4\pi/a\), the same result follows. The Thomas–Fermi setting is the Friedel rule taken to first order.

The first-order sum has two practical uses. It places the bracket, for which \(0.4\lambda_{TF}\) to \(2\lambda_{TF}\) serves in the example. It also supplies the high channels, where the centrifugal barrier keeps the electron away from the ion: integrate the phases up to \(l=16\), then add \(2Zk\lambda^2/a\) minus the first-order sum up to \(l=16\).

## From phases to mobility

An applied field shifts the Fermi sphere and adds a part proportional to \(\cos\theta\) to the distribution. Elastic collisions remove it at the rate \(Nv\int|f|^2(\cos\theta-\cos\theta')\,d\Omega'\). Averaging over the azimuth around the incoming direction replaces \(\cos\theta'\) by \(\cos\theta\cos\gamma\), where \(\gamma\) is the scattering angle. The relaxation rate is therefore

\[
\frac1\tau=Nv\sigma_{tr},\qquad \sigma_{tr}=\int(1-\cos\gamma)|f(\gamma)|^2d\Omega .
\]

Insert \(f=k^{-1}\sum(2l+1)e^{i\delta_l}\sin\delta_l\,P_l(\cos\gamma)\) and write \(s_l=\sin\delta_l\). Orthogonality of the \(P_l\) turns the first part into \((4\pi/k^2)\sum(2l+1)s_l^2\). In the second part \(\cos\gamma\) couples neighbours, through

\[
\int_{-1}^{1}x\,P_lP_{l+1}\,dx=\frac{2(l+1)}{(2l+1)(2l+3)},
\]

and gives \((8\pi/k^2)\sum(l+1)s_ls_{l+1}\cos(\delta_l-\delta_{l+1})\). Splitting \(2l+1=(l+1)+l\) and relabelling the second piece,

\[
\sigma_{tr}=\frac{4\pi}{k^2}\sum_l(l+1)\big[s_l^2+s_{l+1}^2-2s_ls_{l+1}\cos(\delta_l-\delta_{l+1})\big].
\]

Expanding the cosine shows that the bracket equals \(\sin^2(\delta_l-\delta_{l+1})\). With \(\mu=e\tau/m\) and \(v=\hbar k_F/m\) the mass cancels:

\[
\sigma_{tr}=\frac{4\pi}{k_F^2}\sum_l(l+1)\sin^2(\delta_l-\delta_{l+1}),\qquad
\mu=\frac{e}{\hbar k_FN\sigma_{tr}} .
\]

The mass still acts through \(a\), and so through the phases.

The Born alternative uses \(f=(2Z/a)/(q^2+\lambda^{-2})\) with \(q^2=2k^2(1-\cos\gamma)\). Substituting \(w=q^2\lambda^2\), which runs from 0 to \(b=4k^2\lambda^2\),

\[
\sigma_{B}=\frac{2\pi Z^2}{a^2k^4}\int_0^b\frac{w\,dw}{(1+w)^2}
=\frac{2\pi Z^2}{a^2k^4}\Big[\ln(1+b)-\frac{b}{1+b}\Big].
\]

The factor \(Z^2\) is why this setting cannot tell a donor from an acceptor.

## Worked example: donors in GaAs

The model inputs \(m=0.067\,m_e\) and \(\varepsilon=12.9\,\varepsilon_0\), chosen to represent GaAs, give \(a=10.19\) nm. The density \(2\times10^{18}\ \mathrm{cm^{-3}}\) gives \(k_F=0.3898\ \mathrm{nm^{-1}}\) and \(E_F=0.086\) eV. The first-order length is

\[
\lambda_{TF}=\sqrt{\frac{\pi\times10.19}{4\times0.3898}}\ \mathrm{nm}=4.53\ \mathrm{nm}.
\]

The bracket from 1.81 to 9.06 nm has Friedel sums of 0.170 and 4.07 at its ends. At \(\lambda_{TF}\) the sum is 1.033. Because the first-order sum goes as \(\lambda^2\), a good guess for the root is \(4.531/\sqrt{1.033}=4.458\) nm; the search gives 4.457 nm.

At the root the phases for \(l=0,1,2\) are 0.347, 0.131 and 0.059 rad. Their shares of the unit charge are 0.22, 0.25 and 0.19, and channels with \(l\ge6\) still hold 0.08. A sum cut after a few channels would thus push the root to too large a length. The cross-section is 4.976 nm², and

\[
\mu=\frac{1.519\times10^{15}}{3.898\times10^{8}\times2\times10^{24}\times4.976\times10^{-18}}
=0.392\ \mathrm{m^2/Vs},
\]

that is, 3917 cm²/Vs.

Changing one setting at a time shows where the correction comes from. The four digits serve to compare settings within the model; they do not express its accuracy for real GaAs.

| Scattering | Length | Mobility (cm²/Vs) |
|---|---|---|
| phases | Friedel | 3917 |
| phases | Thomas–Fermi | 3858 |
| Born | Friedel | 4513 |
| Born | Thomas–Fermi | 4437 |

With phases kept, the change of length moves the mobility by 1.5%. With the Friedel length kept, the Born approximation is 15% above the phase result. Most of the correction lies in the scattering. Putting the Friedel length into the Born formula makes the answer worse, because a shorter range weakens the scattering while the missing higher orders remain missing.

The first-order phases carry the factor \(1/(k_Fa)\), here 0.25, which falls as \(n^{-1/3}\). The Born–Thomas–Fermi excess over the full result falls with it: 17% at \(1\times10^{18}\), 13% at \(2\times10^{18}\) and 9% at \(5\times10^{18}\ \mathrm{cm^{-3}}\).

## Compensation: when the sign matters

Implanted layers can contain acceptors, for instance residual damage that traps electrons. For a singly negative ion at the same \(k_F\), the Friedel sum must equal \(-1\). The root is then 4.61 nm, on the other side of \(\lambda_{TF}\), and the cross-section is 3.73 nm², a quarter below the donor's.

Suppose there is one acceptor for every five donors while \(n\) stays fixed. Then \(N_D=n/0.8=2.5\times10^{18}\) and \(N_A=0.5\times10^{18}\ \mathrm{cm^{-3}}\). The rates add, so \(N\sigma_{tr}\) becomes

\[
(2.5\times4.976+0.5\times3.735)\times10^{-3}\ \mathrm{nm^{-1}}=0.0143\ \mathrm{nm^{-1}},
\]

against 0.00995 without acceptors. The mobility drops to 2724 cm²/Vs, or by 30%. An error in the assumed ion density can thus outweigh the choice of scattering theory.

## Temperature

At finite temperature each energy contributes with weight \(-\partial f/\partial E\), both in the Friedel sum and in the current. The current also carries the factor \(v^2\tau\) times the density of states, which is proportional to \(k^3\mu(k)\), so

\[
\mu(T)=\frac{\int(-\partial f/\partial E)\,k^3\mu(k)\,dE}{\int(-\partial f/\partial E)\,k^3\,dE}.
\]

At 77 K the impurity mobility is 4020 cm²/Vs, close to the degenerate value. At 300 K the length is 4.67 nm and the mobility 5180 cm²/Vs. The rise can be understood from the Born formula with its bracket held fixed, where \(\mu(k)\propto k^3\). Let angle brackets denote integrals over energy with weight \(-\partial f/\partial E\). Relative to its zero-temperature value, the mobility is then \(\langle k^6\rangle/(k_F^3\langle k^3\rangle)\). Fixed density keeps \(\langle k^3\rangle=k_F^3\), and the Cauchy–Schwarz inequality, with a total weight of at most one, gives \(\langle k^6\rangle\ge k_F^6\). Fast electrons gain more than slow ones lose. This argument gives the direction, not the size: with the bracket fixed the rise would be 58%, while the full calculation gives 32%.

Phonons work the other way. A rough estimate takes an electron at \(k_F\), unscreened polar coupling with squared matrix element \(e^2\hbar\omega(\varepsilon_\infty^{-1}-\varepsilon_s^{-1})/(2\varepsilon_0q^2)\) per volume (relative permittivities), and the golden rule. Each final state is weighted by the momentum lost, \(1-(k'/k)\cos\gamma\), by the phonon occupation, and by the chance that the state is empty relative to that at \(k_F\). With the chosen inputs \(\hbar\omega=0.036\) eV and \(\varepsilon_\infty=10.9\), this gives about 10,000 cm²/Vs at 300 K. Adding the rates leaves about 3400 cm²/Vs. This figure is uncertain by several hundred: solving the Boltzmann equation with ions and phonons together gives about 3100 cm²/Vs for unscreened polar coupling and about 3600 with static screening. Neither treatment is exact here, because the plasma energy of the electrons, about 0.06 eV, exceeds the phonon energy and the two modes mix.

## How this stands beside real GaAs

The density is of the order reached in strongly doped n-type GaAs, where room-temperature mobilities are roughly 2500 cm²/Vs. The model's 3400 is high. One cause is the band: with \(E(1+cE)=\hbar^2k^2/2m\) and \(c\approx0.6\ \mathrm{eV^{-1}}\), the mass at the Fermi level is 10% larger, and at fixed \(k_F\) this change of mass alone lowers the zero-temperature mobility by 14%, to 3361 cm²/Vs. That overstates the effect of the band. The same nonparabolicity mixes p character into the conduction states, with weight \(c_p^2=cE/(1+2cE)=0.045\) at the Fermi level, and multiplies the scattering probability by the overlap \([1-c_p^2(1-\cos\gamma)]^2\). Applied to the phase-shift cross-section, this factor cuts the fall to about 7%, or about 3600 cm²/Vs. Compensation is another possible cause. Applying both zero-temperature factors, 0.86 and 0.70, to the 300 K impurity mobility and then adding the phonon rate gives about 2400 cm²/Vs. With the ion rates raised by the same factors, solving the Boltzmann equation for ions and phonons together gives about 2200 for unscreened polar coupling and 2400 with static screening. These figures leave out the overlap factor; with 0.93 in place of 0.86, the simple sum of rates gives about 2500 cm²/Vs. The agreement with experiment is no confirmation, since the acceptor fraction was chosen, not measured.

Another doubtful assumption is that the ions scatter independently. The sphere belonging to one donor has radius \(R=4.92\) nm. The Yukawa screening charge outside it is \((1+R/\lambda)e^{-R/\lambda}=0.70\) of the total, so neighbouring clouds overlap strongly. The effect on the mobility is not computed here. Interference between successive collisions should be modest: \(k_F\) times the transport mean free path is 39, and \(k_F\) times the shorter path between collisions, set by the total cross-section, is about 12. The spacing parameter \(r_s=R/a=0.48\) suggests modest electron correlation. The short-range potential of the donor's core, which would distinguish one donor element from another, is left out.

## Guidance for the setting

- **Use phases and the Friedel length together** for a degenerate, single-band material when \(1/(k_Fa)\) is not small. If only one can be changed, change the scattering.
- **With the Born formula, keep the Thomas–Fermi length.** In this example the Friedel length increased its error.
- **Solve each ion charge separately** when acceptors are present, and count all ions, not the net doping.
- **Check for bound states.** Here \(\lambda/a=0.44\), and a calculation of the s levels found none bound. As the density falls, \(\lambda/a\) at first rises, and with these inputs at zero temperature an s state becomes bound between \(3\times10^{16}\) and \(1\times10^{16}\ \mathrm{cm^{-3}}\). Once the donor binds an electron, the Friedel sum can still be met, but the picture of a free carrier for every donor has failed.
- **Do not read the converged sum as accuracy.** It ensures neutrality only within the assumed shape. Replacing the Yukawa shape by static linear-response (Lindhard) screening, again adjusted to one electron, lowers the zero-temperature mobility from 3917 to about 3710 cm²/Vs. This 5% shift is larger than the effect of the length correction and, for donors, opposite to it: with phases, the Thomas–Fermi length gives 3858, which is closer to 3710 than 3917 is. The Friedel length makes the ion neutral, but it is not shown here to make the donor mobility more accurate. The overlap of the clouds remains as well.

The main values are in the numerical output below.

## Numbers as computed

```
mass ratio 0.067, static permittivity 12.9
active donor density 2.0e+18 cm^-3
effective Bohr radius 10.189 nm
Fermi wave number 0.3898 nm^-1
Fermi energy 0.0864 eV
k_F times Bohr radius 3.971
Thomas-Fermi length 4.5310 nm
Friedel charge at Thomas-Fermi length 1.0330
bracket 1.812 to 9.062 nm
charge at bracket ends 0.1702 and 4.0680
function calls in root search 9
Friedel screening length 4.4570 nm
Friedel length / Bohr radius 0.4374
l, phase (rad), share of charge:
  0  0.34678  0.22077
  1  0.13090  0.25000
  2  0.05893  0.18759
  3  0.02851  0.12706
  4  0.01434  0.08214
  5  0.00738  0.05170
share of charge from l >= 6: 0.08074
total Friedel charge 1.000000
transport cross-section 4.9757 nm^2
mobility, phases + Friedel 3917 cm^2/Vs
mobility, phases + Thomas-Fermi 3858 cm^2/Vs
mobility, Born + Friedel length 4513 cm^2/Vs
mobility, Born + Thomas-Fermi 4437 cm^2/Vs
n (cm^-3), TF nm, Friedel nm, mu phases, mu Born-TF (cm^2/Vs):
  1e+18 5.086 4.970 4276 5019
  2e+18 4.531 4.457 3917 4437
  5e+18 3.889 3.848 3505 3826
77 K: chemical potential 0.0860 eV, length 4.467 nm
77 K: impurity mobility 4020 cm^2/Vs
300 K: chemical potential 0.0791 eV, length 4.666 nm
300 K: impurity mobility 5180 cm^2/Vs
phonon energy 0.036 eV, optical permittivity 10.9
300 K: phonon mobility estimate 10216 cm^2/Vs
300 K: impurity and phonon combined 3437 cm^2/Vs
nonparabolicity 0.6 eV^-1, mass factor 1.0988
nonparabolic: length 4.242 nm, mobility 3361 cm^2/Vs
negative ion: length 4.6052 nm, cross-section 3.7347 nm^2
acceptor/donor ratio 0.2: mobility 2724 cm^2/Vs
radius of sphere per donor 4.924 nm
Yukawa screening charge outside that sphere 0.697
mean free path 100.5 nm, times k_F 39.2
r_s = sphere radius / Bohr radius 0.483
```
